**Site symmetry and zero-field splitting of divacancies in 4H-SiC**

The program tests that axial divacancies have a degenerate upper pair at zero field, while basal ones may have three different spin levels with frequencies $D-|E|$, $D+|E|$ and $2|E|$. Here $D$ and $E$ are the axial and transverse zero-field parameters of the spin triplet. For all sixteen Si–C bonds of the ideal 4H cell it asserts six site symmetries for axial pairs and two for basal pairs; in cubic stacking every bond has six. It then averages one arbitrary spin tensor over each group and asserts two distinct levels for axial pairs and three for basal pairs. A second part diagonalizes four electrons in three dangling orbitals, with hopping $t$, on-site repulsion $U$, a shift $\delta$ of one orbital and magnetic dipole coupling. The resulting frequencies are asserted to agree with $D=\tfrac34(g^2/4)\alpha^2/r^3$ (atomic units) and $E/D=(3w_1^2-1)/2$, where $r$ is the distance between sites and $w_1^2$ the weight of the shifted site in the lowest orbital. The output shows a single nonzero frequency of 1.219 GHz for equal sites, and 1.163, 1.275 and 0.112 GHz for $\delta=-0.006$ hartree. The splitting of the upper pair in a field of 1 mT is also asserted to follow the derived formula.

## Program and output

```python
"""
Result under test: in 4H stacking an axial divacancy has six site symmetries,
which force a degenerate upper pair in its spin triplet at zero field.
A basal divacancy has two, which allow three different levels and the
frequencies D-|E|, D+|E|, 2|E|.

H = S.T.S, T = traceless zero-field tensor, D and E its two parameters.
Microscopic model: three dangling orbitals, four electrons, hopping t,
on-site repulsion U, shift delta of orbital 1, triangle side r, and
magnetic dipole coupling between the site spins. w is the lowest orbital.
Then D = (3/4)(g^2/4) alpha^2/r^3 and E/D = (3 w_1^2 - 1)/2.
"""
import itertools
import numpy as np
from scipy import constants as sc
from scipy.spatial import cKDTree

# ---------- lattice symmetry, ideal tetrahedra, bond length = 1 ----------
A_LAT = np.sqrt(8 / 3)
A1 = np.array([A_LAT, 0, 0])
A2 = np.array([A_LAT / 2, A_LAT * np.sqrt(3) / 2, 0])
REACH = 4.2


def analyse(stacking):
    """Site symmetry of a divacancy on every Si-C bond of the cell."""
    n = len(stacking)

    def si_site(m):
        shift = "ABC".index(stacking[m % n])
        return shift * (A1 + A2) / 3 + np.array([0, 0, 4 * m / 3])

    def site_type(m):
        same = stacking[(m - 1) % n] == stacking[(m + 1) % n]
        return "h" if same else "k"

    si, carbon, c_layer = [], [], []
    for m in range(-6, n + 6):
        for i, j in itertools.product(range(-7, 8), repeat=2):
            p = si_site(m) + i * A1 + j * A2
            si.append(p)
            carbon.append(p + np.array([0, 0, 1.0]))
            c_layer.append(m)
    species = [np.array(si), np.array(carbon)]
    trees = [cKDTree(s) for s in species]
    results = []
    for m in range(n):
        origin = si_site(m)
        near = trees[1].query_ball_point(origin, 1.01)
        assert len(near) == 4
        for v in near:
            axis = species[1][v] - origin
            others = [species[1][q] - origin for q in near if q != v]
            start = np.array([axis, others[0], others[1]]).T
            ops, perms, broken = [], [], []
            for perm in itertools.permutations(range(3)):
                end = np.array([axis, others[perm[0]], others[perm[1]]]).T
                R = end @ np.linalg.inv(start)
                assert np.allclose(R @ R.T, np.eye(3), atol=1e-9)
                first_bad = np.inf
                for pts, tree in zip(species, trees):
                    dist = np.linalg.norm(pts - origin - axis / 2, axis=1)
                    keep = dist < REACH
                    image = (pts[keep] - origin) @ R.T + origin
                    miss = tree.query(image)[0] > 1e-6
                    if miss.any():
                        first_bad = min(first_bad, dist[keep][miss].min())
                if np.isinf(first_bad):
                    ops.append(R)
                    perms.append(perm)
                elif np.linalg.det(R) > 0:
                    broken.append(first_bad)
            orbits = {frozenset(p[i] for p in perms) for i in range(3)}
            results.append(dict(
                kind="axial" if abs(axis[2]) > 0.99 else "basal",
                label=site_type(m) + site_type(c_layer[v]),
                angle=np.degrees(np.arccos(min(1.0, abs(axis[2])))),
                ops=ops, orbits=sorted(len(o) for o in orbits),
                broken=min(broken) if broken else None))
    return results


bonds_4h = analyse("ABCB")
bonds_3c = analyse("ABC")
assert len(bonds_4h) == 16
assert all(len(b["ops"]) == 6 for b in bonds_3c)

# ---------- spin-1 levels allowed by the computed groups ----------
q = 1 / np.sqrt(2)
SX = q * np.array([[0, 1, 0], [1, 0, 1], [0, 1, 0]], complex)
SY = q * np.array([[0, -1j, 0], [1j, 0, -1j], [0, 1j, 0]])
SZ = np.diag([1, 0, -1]).astype(complex)
SPIN1 = [SX, SY, SZ]


def spin_hamiltonian(T):
    return sum(T[a, b] * SPIN1[a] @ SPIN1[b]
               for a in range(3) for b in range(3))


rng = np.random.default_rng(7)
raw = rng.normal(size=(3, 3))
raw = (raw + raw.T) / 2
raw -= np.eye(3) * np.trace(raw) / 3

summary = {}
for b in bonds_4h:
    ops = b["ops"]
    T = sum(R @ raw @ R.T for R in ops) / len(ops)
    levels, states = np.linalg.eigh(spin_hamiltonian(T))
    assert np.allclose(levels, np.sort(-np.linalg.eigvalsh(T)), atol=1e-10)
    distinct = 1 + int(np.sum(np.diff(levels) > 1e-8))
    free = np.mean([(np.trace(R)**2 + np.trace(R @ R)) / 2
                    for R in ops]) - 1
    free = int(round(free))
    if b["kind"] == "axial":
        assert b["label"] in ("hh", "kk") and len(ops) == 6
        assert distinct == 2 and free == 1 and b["orbits"] == [3]
    else:
        assert b["label"] in ("hk", "kh") and len(ops) == 2
        assert distinct == 3 and free == 3 and b["orbits"] == [1, 2]
        assert b["broken"] > 1.26  # beyond the six nearest neighbours
        for i, j in [(0, 1), (0, 2), (1, 2)]:
            strength = sum(abs(states[:, i].conj() @ S @ states[:, j])**2
                           for S in SPIN1)
            assert abs(strength - 1) < 1e-9
    row = (b["kind"], len(ops), free, distinct, b["orbits"],
           b["angle"], b["broken"])
    summary.setdefault(b["label"], []).append(row)
assert set(summary) == {"hh", "kk", "hk", "kh"}

# Special ratio E = D/3: two of the three frequencies coincide.
T_special = np.diag([-1 / 3 + 1 / 3, -1 / 3 - 1 / 3, 2 / 3])
lev = np.linalg.eigvalsh(spin_hamiltonian(T_special))
special = np.sort([lev[1] - lev[0], lev[2] - lev[1], lev[2] - lev[0]])
assert abs(special[0] - special[1]) < 1e-10

# ---------- four electrons in three dangling orbitals ----------
HOP, REPULSION, SIDE = -0.03, 0.3, 6.0   # hartree, hartree, bohr
SHIFT, FIELD = 0.006, 1e-3               # hartree, tesla
G = abs(sc.physical_constants["electron g factor"][0])
GHZ = sc.physical_constants["hartree-hertz relationship"][0] / 1e9
HARTREE_J = sc.physical_constants["Hartree energy"][0]
BOHR_M = sc.physical_constants["Bohr radius"][0]
MU_B = sc.physical_constants["Bohr magneton"][0]
DIPOLE = G**2 / 4 * sc.fine_structure**2 / SIDE**3   # hartree
dipole_si = sc.mu_0 * (G * MU_B)**2 / (4 * np.pi * (SIDE * BOHR_M)**3)
assert abs(dipole_si / HARTREE_J / DIPOLE - 1) < 1e-6

lower, parity, one = np.array([[0, 1], [0, 0]]), np.diag([1, -1]), np.eye(2)
annihilate = []
for k in range(6):
    op = np.eye(1)
    for factor in [parity] * k + [lower] + [one] * (5 - k):
        op = np.kron(op, factor)
    annihilate.append(op)
number = sum(c.T @ c for c in annihilate)
sector = np.where(np.abs(np.diag(number) - 4) < 1e-9)[0]
assert len(sector) == 15
PAULI = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]), np.diag([1, -1]).astype(complex)]


def restrict(op):
    return op[np.ix_(sector, sector)]


site_spin = [[restrict(sum(P[s, u] / 2 * annihilate[2 * i + s].T
                           @ annihilate[2 * i + u]
                           for s in range(2) for u in range(2)))
              for P in PAULI] for i in range(3)]
total_spin = [sum(site_spin[i][a] for i in range(3)) for a in range(3)]
spin_squared = sum(S @ S for S in total_spin)
corners = SIDE * np.array([[1 / np.sqrt(3), 0, 0],
                           [-1 / (2 * np.sqrt(3)), 0.5, 0],
                           [-1 / (2 * np.sqrt(3)), -0.5, 0]])


def orbital_matrix(delta):
    h = HOP * (np.ones((3, 3)) - np.eye(3))
    h[0, 0] = delta
    return h


def many_electron(delta, field=0.0):
    """Energies (hartree) and states of the complete Hamiltonian."""
    h = orbital_matrix(delta)
    H = np.zeros((64, 64))
    for i in range(3):
        for j in range(3):
            for s in range(2):
                H += h[i, j] * annihilate[2*i+s].T @ annihilate[2*j+s]
        up, down = annihilate[2 * i], annihilate[2 * i + 1]
        H += REPULSION * (up.T @ up) @ (down.T @ down)
    H = restrict(H).astype(complex)
    for i, j in [(0, 1), (0, 2), (1, 2)]:
        n = (corners[i] - corners[j]) / SIDE
        along_i = sum(n[a] * site_spin[i][a] for a in range(3))
        along_j = sum(n[a] * site_spin[j][a] for a in range(3))
        dot = sum(site_spin[i][a] @ site_spin[j][a] for a in range(3))
        H += DIPOLE * (dot - 3 * along_i @ along_j)
    H += G * MU_B * field / HARTREE_J * total_spin[2]
    return np.linalg.eigh(H)


def derived(delta):
    """D and E in GHz, and the weight of site 1 in the lowest orbital."""
    w = np.linalg.eigh(orbital_matrix(delta))[1][:, 0]
    D = 0.75 * DIPOLE * GHZ
    return D, D * (3 * w[0]**2 - 1) / 2, w[0]**2


# Second-order dipole effects, absent from the formulas, are about 1e-5 of D.
TOL = 3e-5
table = []
for delta in (0.0, -SHIFT, SHIFT):
    energy, state = many_electron(delta)
    for k in range(3):
        s2 = (state[:, k].conj() @ spin_squared @ state[:, k]).real
        assert abs(s2 - 2) < 1e-4
    gap = energy[3] - energy[2]
    assert gap > 1e-3
    f = np.array([energy[1] - energy[0], energy[2] - energy[0],
                  energy[2] - energy[1]]) * GHZ
    D, E, p1 = derived(delta)
    assert np.allclose(f, [D - abs(E), D + abs(E), 2 * abs(E)],
                       rtol=0, atol=TOL)
    if delta == 0:
        assert f[2] < 1e-6
    else:
        assert f[2] > 0.01 and abs(E) < D / 3
    eb = many_electron(delta, FIELD)[0]
    split_b = (eb[2] - eb[1]) * GHZ
    zeeman = G * MU_B * FIELD / sc.h / 1e9
    assert abs(split_b - 2 * np.hypot(E, zeeman)) < TOL
    table.append((delta, p1, D, E, f, gap, split_b))

step = 1e-3 * abs(HOP)
slope = (derived(step)[1] - derived(-step)[1]) / (2e-3 * derived(0)[0])
assert abs(slope + 2 / 9) < 1e-5

# ---------- report ----------
print("4H stacking ABCB, lengths in bond lengths")
for label in ("hh", "kk", "hk", "kh"):
    rows = summary[label]
    kind, order, free, distinct, orbits, angle, broken = rows[0]
    print(f"{label} {kind}: bonds per cell {len(rows)}, "
          f"angle to c {angle:.2f} deg")
    print(f"  symmetries {order}, free tensor parameters {free}, "
          f"distinct levels {distinct}")
    print(f"  groups of equivalent C neighbours {orbits}")
    if broken is not None:
        print(f"  threefold axis first fails at {broken:.3f} "
              "from pair midpoint")
print("Cubic stacking ABC: symmetries of each bond",
      sorted({len(b["ops"]) for b in bonds_3c}))
print("E = D/3: frequencies / D =", np.round(special, 4))
print(f"Model: r = {SIDE} bohr, t = {HOP} hartree, U = {REPULSION} hartree")
print(f"g = {G:.6f}, dipole energy scale = {DIPOLE:.4e} hartree")
print(f"D = {table[0][2]:.5f} GHz = {table[0][2] / GHZ:.4e} hartree")
print(f"g mu_B B at {FIELD * 1e3:.1f} mT = {zeeman:.5f} GHz")
for delta, p1, D, E, f, gap, split_b in table:
    print(f"delta = {delta:+.3f} hartree: w_1^2 = {p1:.5f}")
    print(f"  formula E = {E:+.5f} GHz, E/D = {E / D:+.5f}, "
          f"first order {-2 / 9 * delta / abs(HOP):+.5f}")
    print(f"  diagonalized frequencies = {f[0]:.5f}, {f[1]:.5f}, "
          f"{abs(f[2]):.5f} GHz")
    print(f"  gap above triplet = {gap:.5f} hartree")
    print(f"  upper-pair splitting in field = {split_b:.5f} GHz")
print(f"Slope of E/D against delta/|t| at zero = {slope:.5f}")
print("success")
```

Printed output:

```
4H stacking ABCB, lengths in bond lengths
hh axial: bonds per cell 2, angle to c 0.00 deg
  symmetries 6, free tensor parameters 1, distinct levels 2
  groups of equivalent C neighbours [3]
kk axial: bonds per cell 2, angle to c 0.00 deg
  symmetries 6, free tensor parameters 1, distinct levels 2
  groups of equivalent C neighbours [3]
hk basal: bonds per cell 6, angle to c 70.53 deg
  symmetries 2, free tensor parameters 3, distinct levels 3
  groups of equivalent C neighbours [1, 2]
  threefold axis first fails at 1.572 from pair midpoint
kh basal: bonds per cell 6, angle to c 70.53 deg
  symmetries 2, free tensor parameters 3, distinct levels 3
  groups of equivalent C neighbours [1, 2]
  threefold axis first fails at 1.572 from pair midpoint
Cubic stacking ABC: symmetries of each bond [6]
E = D/3: frequencies / D = [0.6667 0.6667 1.3333]
Model: r = 6.0 bohr, t = -0.03 hartree, U = 0.3 hartree
g = 2.002319, dipole energy scale = 2.4711e-07 hartree
D = 1.21941 GHz = 1.8533e-07 hartree
g mu_B B at 1.0 mT = 0.02802 GHz
delta = +0.000 hartree: w_1^2 = 0.33333
  formula E = +0.00000 GHz, E/D = +0.00000, first order -0.00000
  diagonalized frequencies = 1.21941, 1.21941, 0.00000 GHz
  gap above triplet = 0.02463 hartree
  upper-pair splitting in field = 0.05605 GHz
delta = -0.006 hartree: w_1^2 = 0.36392
  formula E = +0.05594 GHz, E/D = +0.04588, first order +0.04444
  diagonalized frequencies = 1.16347, 1.27535, 0.11188 GHz
  gap above triplet = 0.02270 hartree
  upper-pair splitting in field = 0.12514 GHz
delta = +0.006 hartree: w_1^2 = 0.30472
  formula E = -0.05234 GHz, E/D = -0.04293, first order -0.04444
  diagonalized frequencies = 1.16706, 1.27175, 0.10469 GHz
  gap above triplet = 0.02281 hartree
  upper-pair splitting in field = 0.11875 GHz
Slope of E/D against delta/|t| at zero = -0.22222
success
```
